# Spin and Parity Selection Rules for James-Coolidge Σ⁺ Functions: a numerical check

```python
"""Symmetry selection in the James-Coolidge basis for two electrons and two
equal nuclei.  Basis function [m n j k p]:
    exp(-alpha(xi1+xi2)) xi1^m xi2^n eta1^j eta2^k rho^p,
xi=(ra+rb)/R, eta=(ra-rb)/R, rho=2 r12/R.  Result under test:
    gerade: j+k even; ungerade: j+k odd;
    singlet: [mnjkp]+[nmkjp]; triplet: [mnjkp]-[nmkjp]; all are Sigma+.
Variables: exchange = +1 singlet, -1 triplet; parity = +1 gerade, -1 ungerade.
Atomic units are used throughout."""
import itertools
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto

R, alpha, degree = 1.4, 0.7, 4
hartree_ev = physical_constants["Hartree energy in eV"][0]
sectors = {"1Sigma_g+": (1, 1), "3Sigma_g+": (-1, 1),
           "1Sigma_u+": (1, -1), "3Sigma_u+": (-1, -1)}


def make_basis(max_degree, max_p):
    powers = [q for q in itertools.product(range(max_degree + 1), repeat=4)
              if sum(q) <= max_degree]
    return [q + (p,) for p in range(max_p + 1) for q in powers]


def adapted(basis, exchange, parity, only_even_powers=False):
    """Columns selected by the derived power and exchange rules."""
    position = {f: i for i, f in enumerate(basis)}
    columns = []
    for a, (m, n, j, k, p) in enumerate(basis):
        b = position[(n, m, k, j, p)]
        if (-1) ** (j + k) != parity or b < a or (a == b and exchange < 0):
            continue
        if only_even_powers and j % 2:
            continue
        c = np.zeros(len(basis))
        c[a] += 1
        c[b] += exchange
        columns.append(c)
    return np.array(columns).T


# ---------- Cartesian evaluation and symmetry operations ----------
def spheroidal(r):
    half_axis = np.array([0, 0, R / 2])
    ra = np.linalg.norm(r + half_axis, axis=1)
    rb = np.linalg.norm(r - half_axis, axis=1)
    return (ra + rb) / R, (ra - rb) / R


def evaluate(basis, r1, r2):
    x1, e1 = spheroidal(r1)
    x2, e2 = spheroidal(r2)
    rho = 2 * np.linalg.norm(r1 - r2, axis=1) / R
    damp = np.exp(-alpha * (x1 + x2))
    return np.array([damp * x1**m * x2**n * e1**j * e2**k * rho**p
                     for m, n, j, k, p in basis]).T


rng = np.random.default_rng(7)
r1, r2 = rng.normal(size=(2, 500, 3))
mirror = np.array([1, -1, 1])
small = make_basis(2, 2)
F = evaluate(small, r1, r2)
scale = np.linalg.norm(F, axis=0)
F = F / scale
F_inverted = evaluate(small, -r1, -r2) / scale
F_exchanged = evaluate(small, r2, r1) / scale
assert np.allclose(F, evaluate(small, r1 * mirror, r2 * mirror) / scale)
small_dimensions = {}
for name, (s, g) in sectors.items():
    conditions = np.vstack([F_inverted - g * F, F_exchanged - s * F])
    singular = np.linalg.svd(conditions, compute_uv=False)
    dimension = len(small) - np.sum(singular > 1e-11 * singular[0])
    U = adapted(small, s, g)
    assert dimension == U.shape[1]
    assert np.abs(conditions @ (scale[:, None] * U)).max() < 1e-10 * scale.max()
    small_dimensions[name] = dimension


# The azimuthal factor needed for Sigma- states
def axial_factor(a, b):
    phi_a = np.arctan2(a[:, 1], a[:, 0])
    phi_b = np.arctan2(b[:, 1], b[:, 0])
    return np.sin(phi_a - phi_b)


sine = axial_factor(r1, r2)
assert np.allclose(axial_factor(-r1, -r2), sine)
assert np.allclose(axial_factor(r2, r1), -sine)
assert np.allclose(axial_factor(r1 * mirror, r2 * mirror), -sine)


# ---------- Kolos-Wolniewicz functions ----------
def kolos(r1, r2, powers, s, g, a1=0.6, a2=1.1, b1=0.4, b2=-0.7):
    m, n, j, k, p = powers
    rho = 2 * np.linalg.norm(r1 - r2, axis=1) / R

    def term(u, v):
        (x1, e1), (x2, e2) = spheroidal(u), spheroidal(v)
        arg = b1 * e1 + b2 * e2
        factor = np.exp(arg) + g * (-1) ** (j + k) * np.exp(-arg)
        return (np.exp(-a1 * x1 - a2 * x2) * x1**m * x2**n
                * e1**j * e2**k * rho**p * factor)
    return term(r1, r2) + s * term(r2, r1)


for s, g in sectors.values():
    for powers in [(0, 0, 0, 0, 1), (1, 0, 1, 0, 0), (1, 1, 1, 1, 1)]:
        value = kolos(r1, r2, powers, s, g)
        assert np.abs(value).max() > 1e-3
        assert np.allclose(kolos(-r1, -r2, powers, s, g), g * value, atol=1e-12)
        assert np.allclose(kolos(r2, r1, powers, s, g), s * value, atol=1e-12)
    restored = kolos(r1, r2, (1, 0, 1, 0, 0), s, g, b1=0, b2=0)
    assert (np.abs(restored).max() > 1e-3) == (g == -1)
eta1, eta2 = spheroidal(r1)[1], spheroidal(r2)[1]
single = np.exp(0.4 * eta1 - 0.7 * eta2)       # j+k=0, not parity adapted
inverted = np.exp(0.4 * spheroidal(-r1)[1] - 0.7 * spheroidal(-r2)[1])
assert np.abs(single - inverted).max() > 0.1

# ---------- moments of 1/rho, 1, rho, rho^2 (Neumann expansion) ----------
size, lmax = 2 * degree + 5, 2 * degree + 4
K = size - 2
ell, exponents = np.arange(lmax + 1), np.arange(size)
y, wy = leggauss(60)
ymax = 50 ** (1 / 3)
y, wy = (y + 1) * ymax / 2, wy * ymax / 2
x, wx = y**3, 3 * y**2 * wy
t, wt = leggauss(40)
t, wt = (t + 1) / 2, wt / 2
outer, inner = 1 + x, 1 + x[:, None] * t
outer_sq = x * (x + 2)                         # outer^2 - 1
inner_sq = (inner - 1) * (inner + 1)


def legendre_derivative(P):
    D = np.zeros_like(P)
    for l in range(1, P.shape[-1]):
        D[..., l] = (2 * l - 1) * P[..., l - 1]
        if l > 1:
            D[..., l] += D[..., l - 2]
    return D


theta = np.arange(0, 80, 0.2)                  # Heine integral for Q_l
wtheta = np.full(theta.size, 0.2)
wtheta[0] = 0.1
heine = outer[:, None] + np.sqrt(outer_sq)[:, None] * np.cosh(theta)
Q = np.array([(heine ** (-(l + 1.0))) @ wtheta for l in ell])
assert np.allclose(Q[0], 0.5 * np.log((x + 2) / x), rtol=1e-11)
dQ = np.zeros_like(Q)
for l in ell[1:]:
    dQ[l] = l * (outer * Q[l] - Q[l - 1]) / outer_sq
P = legvander(inner, lmax)
dP = legendre_derivative(P)
outer_weight = np.exp(-2 * alpha * outer) * wx
outer_powers = outer[:, None] ** exponents * (outer_weight * x)[:, None]
inner_powers = (inner[..., None] ** exponents
                * (np.exp(-2 * alpha * inner) * wt)[..., None])


def xi_moments(first_kind, second_kind):
    part = np.einsum("xtl,xtn->xln", first_kind, inner_powers, optimize=True)
    half = np.einsum("xm,lx,xln->lmn", outer_powers, second_kind, part,
                     optimize=True)
    return half + half.transpose(0, 2, 1)


u, wu = leggauss(24)
Pu, upow = legvander(u, lmax), u[:, None] ** exponents
E = np.einsum("u,ul,uk->lk", wu, Pu, upow)
E1 = np.einsum("u,ul,uk->lk", wu * (1 - u * u), legendre_derivative(Pu), upow)
inv = np.einsum("l,lmn,lj,lk->mnjk", 2 * ell + 1.0, xi_moments(P, Q), E, E,
                optimize=True)
c1 = np.zeros(lmax + 1)
c1[1:] = -(2 * ell[1:] + 1) / (ell[1:] * (ell[1:] + 1.0)) ** 2
X1 = xi_moments(dP * inner_sq[..., None], dQ * outer_sq)
cosine = np.einsum("l,lmn,lj,lk->mnjk", c1, X1, E1, E1, optimize=True)
xi_one = outer_weight @ (outer[:, None] ** exponents)
one = np.einsum("m,n,j,k->mnjk", xi_one, xi_one, E[0], E[0])


def times_azimuth_free_part(T):
    def shifted(*d):
        return T[tuple(slice(q, q + K) for q in d)]
    return (shifted(2, 0, 0, 0) + shifted(0, 2, 0, 0) + shifted(0, 0, 2, 0)
            + shifted(0, 0, 0, 2) - 2 * shifted(0, 0, 0, 0)
            - 2 * shifted(1, 1, 1, 1))


rho1 = times_azimuth_free_part(inv) - 2 * cosine[:K, :K, :K, :K]
rho2 = times_azimuth_free_part(one)

# ---------- Hamiltonian and overlap in the unadapted basis ----------
basis = make_basis(degree, 1)
pw = np.array([f[:4] for f in basis if f[4] == 0])
pair_powers = pw[:, None] + pw[None]


def moment(T, shift):
    q = np.maximum(pair_powers + np.array(shift), 0)
    return T[q[..., 0], q[..., 1], q[..., 2], q[..., 3]]


def volume(T):
    return (moment(T, (2, 2, 0, 0)) - moment(T, (2, 0, 0, 2))
            - moment(T, (0, 2, 2, 0)) + moment(T, (0, 0, 2, 2)))


def one_electron(T, e, terms):
    total = 0
    for coefficient, dxi, deta in terms:
        d = [0, 0, 0, 0]
        d[e], d[2 + e] = dxi, deta
        d_xi, d_eta = d.copy(), d.copy()
        d_xi[1 - e] += 2
        d_eta[3 - e] += 2
        total = total + coefficient * (moment(T, d_xi) - moment(T, d_eta))
    return total


def laplacian(T, e):
    m, j = pw[None, :, e], pw[None, :, 2 + e]
    return one_electron(T, e, [
        (alpha**2, 2, 0), (-2 * alpha * (m + 1), 1, 0),
        (m * (m + 1) - alpha**2 - j * (j + 1), 0, 0),
        (2 * alpha * m, -1, 0), (-m * (m - 1), -2, 0), (j * (j - 1), 0, -2)])


def gradients(T, e):
    ma, mb = pw[:, None, e], pw[None, :, e]
    jj = pw[:, None, 2 + e] * pw[None, :, 2 + e]
    return one_electron(T, e, [
        (alpha**2, 2, 0), (-alpha * (ma + mb), 1, 0),
        (ma * mb - alpha**2 - jj, 0, 0), (alpha * (ma + mb), -1, 0),
        (-ma * mb, -2, 0), (jj, 0, -2)])


def potential(T, T_over_rho):
    attraction = sum(one_electron(T, e, [(-4 / R, 1, 0)]) for e in (0, 1))
    return attraction + 2 / R * volume(T_over_rho) + volume(T) / R


H00 = potential(one, inv) - 2 / R**2 * sum(laplacian(one, e) for e in (0, 1))
H10 = potential(rho1, one) - 2 / R**2 * sum(laplacian(rho1, e) for e in (0, 1))
H11 = (potential(rho2, rho1) - 8 / R**2 * volume(one)
       + 2 / R**2 * sum(gradients(rho2, e) for e in (0, 1)))
S00, S10, S11 = volume(one), volume(rho1), volume(rho2)
norm00 = np.sqrt(np.diag(S00))
assert np.abs((H00 - H00.T) / np.outer(norm00, norm00)).max() < 1e-9
H = np.block([[H00, H10.T], [H10, H11]])
S = np.block([[S00, S10.T], [S10, S11]])


def solve(U):
    h, s = U.T @ H @ U, U.T @ S @ U
    d = 1 / np.sqrt(np.diag(s))
    h, s = h * np.outer(d, d), s * np.outer(d, d)
    energies, vectors = eigh((h + h.T) / 2, (s + s.T) / 2)
    return energies, U @ (d[:, None] * vectors)


blocks = {name: adapted(basis, *sg) for name, sg in sectors.items()}
levels = {name: solve(U)[0] for name, U in blocks.items()}
assert sum(U.shape[1] for U in blocks.values()) == len(basis)
for a, b in itertools.combinations(blocks, 2):
    A, B = blocks[a], blocks[b]
    na = np.sqrt(np.diag(A.T @ S @ A))
    nb = np.sqrt(np.diag(B.T @ S @ B))
    for operator in (H, S):
        assert np.abs(A.T @ operator @ B / np.outer(na, nb)).max() < 1e-9

# Label unadapted eigenfunctions by operations on Cartesian positions
full_levels, full_vectors = solve(np.eye(len(basis)))
G, G_inv, G_ex = (evaluate(basis, *q) for q in
                  [(r1, r2), (-r1, -r2), (r2, r1)])
found = dict.fromkeys(sectors, 0)
largest_difference = 0.0
for energy, vector in zip(full_levels[:8], full_vectors.T[:8]):
    value = G @ vector
    g = value @ (G_inv @ vector) / (value @ value)
    s = value @ (G_ex @ vector) / (value @ value)
    assert abs(abs(g) - 1) < 1e-3 and abs(abs(s) - 1) < 1e-3
    name = next(q for q, sg in sectors.items() if sg == (round(s), round(g)))
    difference = abs(energy - levels[name][found[name]])
    largest_difference = max(largest_difference, difference)
    found[name] += 1
assert largest_difference < 1e-6               # rounding in a skew basis


# ---------- independent Gaussian full CI for the two electrons ----------
mol = gto.M(atom=[["H", (0, 0, -R / 2)], ["H", (0, 0, R / 2)]], unit="Bohr",
            basis="aug-cc-pvtz", symmetry="D2h", verbose=0)
overlap = mol.intor("int1e_ovlp")
orbitals, irreps = [], []
for irrep, orb in zip(mol.irrep_id, mol.symm_orb):
    e, v = eigh(orb.T @ overlap @ orb)
    orbitals.append(orb @ (v / np.sqrt(e)))
    irreps += [irrep] * len(e)
C, irreps = np.hstack(orbitals), np.array(irreps)
core = C.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ C
eri = mol.intor("int2e")
for _ in range(4):
    eri = np.tensordot(eri, C, axes=(0, 0))


def gaussian_ci(exchange, parity):
    target = 0 if parity == 1 else 5           # Ag or B1u of D2h
    p, q = np.where((irreps[:, None] ^ irreps[None]) == target)
    pc, qc = p[:, None], q[:, None]
    h = core[pc, p] * (qc == q) + core[qc, q] * (pc == p) + eri[pc, p, qc, q]
    swap = ((pc == q) & (qc == p)).astype(float)
    h = h + 50 * (np.eye(len(p)) - exchange * swap)
    return np.linalg.eigvalsh(h)[0] + 1 / R


ci = {name: gaussian_ci(*sg) for name, sg in sectors.items()}
for name in sectors:                           # both bases are finite
    assert abs(ci[name] - levels[name][0]) < 0.03
assert abs(ci["1Sigma_g+"] - levels["1Sigma_g+"][0]) < 0.004

# ---------- simplest members and the role of odd-odd powers ----------
index = {f: i for i, f in enumerate(basis)}
simple = {"1Sigma_g+": [((0, 0, 0, 0, 0), 1)],
          "3Sigma_g+": [((1, 0, 0, 0, 0), 1), ((0, 1, 0, 0, 0), -1)],
          "1Sigma_u+": [((0, 0, 1, 0, 0), 1), ((0, 0, 0, 1, 0), 1)],
          "3Sigma_u+": [((0, 0, 1, 0, 0), 1), ((0, 0, 0, 1, 0), -1)]}
one_term = {}
for name, terms in simple.items():
    c = np.zeros(len(basis))
    for f, coefficient in terms:
        c[index[f]] = coefficient
    one_term[name] = (c @ H @ c) / (c @ S @ c)
    assert one_term[name] > levels[name][0]
even_block = adapted(basis, 1, 1, only_even_powers=True)
even_only = solve(even_block)[0][0]
ground = levels["1Sigma_g+"][0]
assert even_only > ground + 1e-6
self_exchanged = sum(m == n and j == k for m, n, j, k, p in basis)
sizes = {name: U.shape[1] for name, U in blocks.items()}
assert sizes["1Sigma_u+"] == sizes["3Sigma_u+"]
assert sizes["1Sigma_g+"] - sizes["3Sigma_g+"] == self_exchanged

print(f"Internuclear distance R = {R:.1f} bohr")
print(f"Exponent alpha = {alpha:.1f} (dimensionless)")
print(f"Largest m+n+j+k = {degree}; largest p = {max(f[4] for f in basis)}")
print(f"Unadapted basis functions = {len(basis)}")
print(f"Self-exchanged functions (m=n, j=k) = {self_exchanged}")
print(f"Rank-test basis (m+n+j+k<=2, p<=2): {len(small)} functions")
for name in sectors:
    print(f"{name}: rank-test dimension = {small_dimensions[name]}")
for name in sectors:
    print(f"{name}: block size = {sizes[name]}")
    print(f"{name}: one-term energy = {one_term[name]:.5f} hartree")
    print(f"{name}: lowest block energy = {levels[name][0]:.5f} hartree")
    print(f"{name}: Gaussian full-CI energy = {ci[name]:.5f} hartree")
for name in list(sectors)[1:]:
    gap = (levels[name][0] - ground) * hartree_ev
    print(f"{name}: vertical gap from 1Sigma_g+ = {gap:.3f} eV")
print(f"Ground block without odd-odd powers: {even_block.shape[1]} functions")
print(f"Ground energy without odd-odd powers = {even_only:.5f} hartree")
print(f"Energy lost by that removal = {1000*(even_only-ground):.3f} millihartree")
print(f"Unadapted levels labelled and compared = {sum(found.values())}")
print(f"Largest full-versus-block difference = {largest_difference:.1e} hartree")
print("all good")
```

Running it gives:

```
Internuclear distance R = 1.4 bohr
Exponent alpha = 0.7 (dimensionless)
Largest m+n+j+k = 4; largest p = 1
Unadapted basis functions = 140
Self-exchanged functions (m=n, j=k) = 12
Rank-test basis (m+n+j+k<=2, p<=2): 45 functions
1Sigma_g+: rank-test dimension = 18
3Sigma_g+: rank-test dimension = 9
1Sigma_u+: rank-test dimension = 9
3Sigma_u+: rank-test dimension = 9
1Sigma_g+: block size = 44
1Sigma_g+: one-term energy = -1.07354 hartree
1Sigma_g+: lowest block energy = -1.17434 hartree
1Sigma_g+: Gaussian full-CI energy = -1.17263 hartree
3Sigma_g+: block size = 32
3Sigma_g+: one-term energy = -0.57353 hartree
3Sigma_g+: lowest block energy = -0.71097 hartree
3Sigma_g+: Gaussian full-CI energy = -0.71273 hartree
1Sigma_u+: block size = 32
1Sigma_u+: one-term energy = -0.36051 hartree
1Sigma_u+: lowest block energy = -0.69998 hartree
1Sigma_u+: Gaussian full-CI energy = -0.70461 hartree
3Sigma_u+: block size = 32
3Sigma_u+: one-term energy = -0.61058 hartree
3Sigma_u+: lowest block energy = -0.78357 hartree
3Sigma_u+: Gaussian full-CI energy = -0.78339 hartree
3Sigma_g+: vertical gap from 1Sigma_g+ = 12.609 eV
1Sigma_u+: vertical gap from 1Sigma_g+ = 12.908 eV
3Sigma_u+: vertical gap from 1Sigma_g+ = 10.633 eV
Ground block without odd-odd powers: 34 functions
Ground energy without odd-odd powers = -1.17314 hartree
Energy lost by that removal = 1.195 millihartree
Unadapted levels labelled and compared = 8
Largest full-versus-block difference = 1.6e-13 hartree
all good
```
